# Integer and fractional Kohn-Sham occupations in four-electron ions, part 2

Four electrons move around a fixed point nucleus of charge \(Z\), without relativity. With \(\mathbf x=Z\mathbf r\),

\[ \frac{H}{Z^2}=\sum_{i=1}^4\Big(-\tfrac12\nabla_i^2-\frac1{x_i}\Big)+\lambda\sum_{i<j}\frac1{x_{ij}},\qquad \lambda=\frac1Z . \]

Energies are in \(Z^2\) hartree unless marked. Orbitals are \(P_{nl}(x)/x\) times real angular functions, with \(\int P^2dx=1\); densities are radial, \(\int n\,dx=4\). A Kohn-Sham potential \(v_s\) is local and spin-independent, with a noninteracting ground state, pure or ensemble, of the given density and kinetic energy \(T_s\). It is unique up to a constant, assuming that ground states do not vanish on a set of positive measure. Occupations are eigenvalues of the spin-summed one-body density matrix \(\gamma\); integer filling means that all are 0, 1 or 2.

As \(\lambda\to0\) the true ground state mixes \(\Phi_s=|1s^22s^2|\) and \(\Phi_p=3^{-1/2}\sum_i|1s^2p_i\bar p_i|\), with weight \(w=0.05070\) on \(\Phi_p\). In \(Z\) hartree, its first-order energy is \(E_1=1.559274\), confirmed by diagonalization in 16 states, and the repulsion matrix is

\[ H_{ss}=F^0(1s,1s)+4F^0(1s,2s)-2G^0(1s,2s)+F^0(2s,2s), \]
\[ H_{pp}=F^0(1s,1s)+4F^0(1s,2p)-\tfrac23G^1(1s,2p)+F^0(2p,2p)+\tfrac25F^2(2p,2p), \]
\[ H_{sp}=G^1(2s,2p)/\sqrt3 , \]

where \(F^k\) and \(G^k\) are the direct and exchange radial (Slater) integrals and \(d=H_{pp}-H_{ss}=0.207848\). The density is

\[ n_\infty=2P_{1s}^2+2(1-w)P_{2s}^2+2wP_{2p}^2 , \]
\[ P_{1s}=2xe^{-x},\quad P_{2s}=\tfrac1{\sqrt2}x\big(1-\tfrac x2\big)e^{-x/2},\quad P_{2p}=\tfrac1{2\sqrt6}x^2e^{-x/2}. \]

Its Kohn-Sham potential is \(-1/x\), so 2s and 2p are degenerate and \(T_s=\tfrac54\).

The ten products of \((2s,p_x,p_y,p_z)\) are linearly independent, since only \(P_{2s}\) has a node. The density therefore fixes, in this block,

\[ \mathrm{Re}\,\gamma=D=\mathrm{diag}(A,B,B,B),\qquad A=2(1-w)=1.8986,\quad B=\tfrac23w=0.0338 . \]

Integer spectrum \((2,0,0,0)\) gives \(\mathrm{Re}\,\gamma\) rank at most 2, but \(D\) has rank 4; \((1,1,0,0)\) allows no diagonal element above 1, but \(A>1\). Integer filling is thus excluded. The Frobenius distances from \(D\) are at least \(2B\) and \(A-1\) respectively. A determinant of spinor orbitals attains \(\gamma=D\).

**A criterion for any spherical density of the series**

At finite \(Z\) the \(^1S\) density \(n\) is still spherical. If \(v_s\) exists it is spherical too, since a rotated \(v_s\) would represent the same density and \(v_s\) is unique. In a spherical potential the radial Hamiltonian grows with \(l\) through the positive term \(l(l+1)/2x^2\), so 1s is the lowest level and 2p the lowest with \(l\ge1\). The second level is 2s, 2p, or both. In every case the angular average of the ground density is

\[ n_f[v]=2P_{1s}^2+(2-f)P_{2s}^2+fP_{2p}^2,\qquad 0\le f\le2, \]

with \(f\) the total 2p population. With \(\Delta=\varepsilon_{2p}-\varepsilon_{2s}\), the state is a ground state if \(f=0\) and \(\Delta\ge0\), or \(\Delta=0\), or \(f=2\) and \(\Delta\le0\).

Set that condition aside and ask, for each \(f\), for the spherical \(v_f\) with \(n_f[v_f]=n\). Its existence is assumed for the values of \(f\) used; the numerical inversion finds such a potential on a finite grid, which supports the assumption but does not prove it. Define

\[ W_f[v]=2\varepsilon_{1s}+(2-f)\varepsilon_{2s}+f\varepsilon_{2p}-\int vn\,dx . \]

First-order perturbation theory, \(\delta\varepsilon_a=\int P_a^2\,\delta v\), gives \(\delta W_f/\delta v=n_f[v]-n\), so \(v_f\) is a stationary point. The second derivative is the response \(\chi=\delta n_f/\delta v\). From \(\delta P_a=\sum_{b\neq a}P_b\,u_{ab}/(\varepsilon_a-\varepsilon_b)\), where \(u=\delta v\), \(u_{ab}=\int P_auP_b\), and \(b\) runs over all levels of the same \(l\), continuum included,

\[ \langle u|\chi|u\rangle=\sum_a f_a\sum_{b\ne a}\frac{2u_{ab}^2}{\varepsilon_a-\varepsilon_b}=\sum_{a<b}\frac{2(f_a-f_b)\,u_{ab}^2}{\varepsilon_a-\varepsilon_b}\le0 . \]

The second form collects the terms \(ab\) and \(ba\). Each term is non-positive because, within one \(l\), the lower level holds at least as many electrons as the higher. For \(f<2\) the sum vanishes only if \(u\) couples neither 1s nor 2s to an empty s level, which requires \(uP_{1s}=\alpha P_{1s}+\beta P_{2s}\) and \(uP_{2s}=\beta P_{1s}+\alpha'P_{2s}\). The first makes \(u\) finite at the 2s node, because \(P_{1s}\) is nonzero there, and the second then forces \(\beta=0\), so \(u\) is constant. \(W_f\) is strictly concave apart from constants, and \(v_f\) is its unique maximum. No comparison of s with p levels entered, so at \(f=0\) too the potential, if it exists, is unique up to a constant, whether or not it yields a ground state.

At the maximum \(\int v_fn\) cancels the potential part of the eigenvalue sum, and \(T(f)=W_f[v_f]\) is the kinetic energy of the occupied orbitals. Because \(W_f\) is stationary in \(v\), only the explicit dependence on \(f\) contributes to the derivative:

\[ T'(f)=\varepsilon_{2p}-\varepsilon_{2s}=\Delta(f). \]

To find how \(\Delta\) moves, hold \(n\) fixed while \(f\) changes. With \(\delta=P_{2p}^2-P_{2s}^2\), the condition is \(\chi\,dv+\delta\,df=0\). It is compatible with the constant null vector of \(\chi\) because \(\int\delta=0\), so \(dv=-\chi^{-1}\delta\,df\). The gap changes by \(\langle\delta|dv\rangle\), and

\[ \Delta'(f)=\kappa(f)=-\langle\delta|\chi^{-1}|\delta\rangle>0 . \]

\(T\) is convex and \(\Delta\) increases. The three ground-state conditions are the conditions for the minimum of a convex function on \([0,2]\), so the Kohn-Sham population \(f^*\) minimizes \(T(f)\) and \(T_s=T(f^*)\). If \(\Delta(0)\ge0\), \(v_0\) is the Kohn-Sham potential and the filling is \(1s^22s^2\). If \(\Delta(0)<0\), \(v_0\) reproduces the density with an empty 2p level below the filled 2s, which is an excited state; moving charge into 2p lowers \(T\) and raises \(\Delta\) until \(\Delta(f^*)=0\) or, if \(\Delta\) is still negative when 2s is empty, until \(f^*=2\). An interior \(f^*\) requires the degeneracy, and the degeneracy makes \(f^*\) interior except in the borderline cases \(\Delta(0)=0\) and \(\Delta(2)=0\). The independence argument used only the 2s node, so for \(0<f^*<1\) it again excludes integer filling, with \(A=2-f^*\) and \(B=f^*/3\).

**The model solved at infinite charge**

For \(n_\infty\) the answer is known: \(v_{2w}=-1/x\), \(f^*=2w\), \(\Delta(2w)=0\). Integrating \(\kappa\) back to \(f=0\),

\[ \Delta(0)=-\int_0^{2w}\kappa\,df<0 . \]

The mechanism is in the sign of \(dv\). Taking population from 2p to 2s removes density where \(\delta>0\). For hydrogenic functions \(P_{2p}^2/P_{2s}^2=x^2/[3(2-x)^2]\), which exceeds 1 for \(3-\sqrt3<x<3+\sqrt3\), around and beyond the 2s node. The potential must pull s density into this region, and \(\langle\delta|dv\rangle<0\) says that it deepens more as seen by 2p than as seen by 2s. The levels started equal, so any such deformation puts 2p below 2s.

A Newton inversion on a radial grid, started from a screened potential, returns \(f^*=0.10140\) against \(2w=0.101399\) and recovers \(-1/x\) up to a constant. It gives \(\kappa=0.06262,\ 0.04620,\ 0.03597\) at \(f=0,\ w,\ 2w\). Simpson's rule yields

\[ \Delta(0)\approx-0.101399\times\frac{0.06262+4(0.04620)+0.03597}{6}=-0.004789, \]

and the direct eigenvalue difference is \(-0.004787\). The response is far from linear over this small transfer of charge: the estimate \(-2w\,\kappa(2w)=-0.003647\) is 24% smaller in magnitude than the direct value. At \(f=w\) the finite-difference slope of \(T\) is \(-0.002065\) and the gap \(-0.002064\). The kinetic penalty of integer filling is \(T(0)-T(f^*)=-\int_0^{2w}\Delta\,df\approx0.101399\,(0.004787+4\times0.002064+0)/6=2.20\times10^{-4}\), in agreement with \(T(0)=1.250220\) against \(\tfrac54\). An exchange-correlation energy defined by subtracting \(T(0)\) instead of \(T_s\) would be lower by \(2.2\times10^{-4}Z^2\) hartree at leading order.

**Finite charge**

For finite \(Z\) the density is taken from the two-configuration MCSCF wave function \(a\Phi_s+b\Phi_p\), with the three radial functions and the coefficients optimized; this is CASSCF with two electrons in four orbitals. Its natural 2p occupation is \(2w=2b^2\). For Be the grid energy is \(-14.61685\) hartree and an independent Gaussian-basis CASSCF gives \(-14.61684\), both with \(2w=0.1949\). At \(Z=1000\), \((-1.24844154+1.25)\times1000=1.5585\), which differs from \(E_1=1.5593\) by \(8\times10^{-4}\), the size of a term of next order in \(\lambda\). Each density is inverted at \(f=0\), and where \(\Delta(0)<0\) the root \(f^*\) is located.

| \(Z\) | \(2w\) | \(\Delta(0)\), \(Z^2\) Ha | \(\Delta(0)\), Ha | \(f^*\) |
|---|---|---|---|---|
| 4 | 0.195 | 0.00832 | 0.133 | 0 |
| 6 | 0.153 | 0.00792 | 0.285 | 0 |
| 10 | 0.129 | 0.00459 | 0.459 | 0 |
| 20 | 0.114 | 0.00053 | 0.212 | 0 |
| 30 | 0.109 | −0.00111 | −0.99 | 0.024 |
| 50 | 0.106 | −0.00251 | −6.28 | 0.054 |
| 100 | 0.104 | −0.00363 | −36.3 | 0.078 |
| 1000 | 0.102 | −0.00467 | −4669 | 0.099 |

The gap changes sign at \(\lambda_c=0.0444\), \(Z_c=22.5\). Of the charges tabulated, those below \(Z_c\) have integer filling and those above have 2s and 2p pinned together. In electronvolts, the Be gap is 3.62 eV, and integer filling at \(Z=30\) leaves the empty 2p level 27 eV below the filled 2s.

The table shows that the amount of configuration mixing does not decide the matter. Be has nearly twice the 2p weight of the limit and needs no fraction. If \(v_f\) exists for all \(0\le f\le2w\), which at finite \(Z\) is assumed, integrating \(\Delta'=\kappa\) gives \(\Delta(0)=\Delta(2w)-\int_0^{2w}\kappa\,df\). Integer filling is possible when \(\Delta(2w)\), the gap with the natural occupation placed in 2p, is at least as large as the integral, which is the cost of imitating the 2p density with s orbitals. At large \(Z\) the computed gap follows \(\Delta(0)\approx-0.0048+s\lambda\), with \(s=(0.004787-0.004669)/0.001\approx0.118\) from \(Z=1000\) and \((0.004787-0.003626)/0.01=0.116\) from \(Z=100\). The straight line crosses zero at \(\lambda=0.004787/0.118=0.041\), or \(Z\approx25\), about 10% above the computed \(Z_c\); the difference is curvature in \(\lambda\). In hartree the same form reads \(sZ-0.0048Z^2\), which rises, peaks near \(Z=s/0.0096\approx12\) and then falls, as the fourth column does between \(Z=4\) and 30. Only the shape carries over: at \(Z=10\) the form gives 0.70 hartree against the computed 0.459, and at \(Z=4\) it gives 0.40 against 0.133.

The sign of \(s\) can be partly traced. At \(f=0\) a density change \(dn\) requires \(dv=\chi^{-1}dn\) and shifts the gap by \(\langle\delta|\chi^{-1}|dn\rangle\). The growth of \(w\) with \(\lambda\) adds a density of roughly the shape of \(\delta\) and so lowers the gap; the positive slope must come from the change in the orbitals. The natural candidate is screening. To first order the Coulomb field of the core raises 2p relative to 2s by \(2\lambda[F^0(1s,2p)-F^0(1s,2s)]=0.066\lambda\), since 2s penetrates the core, and the first-order cost of promoting the pair is \(\lambda d/2=0.104\lambda\) per electron. Both coefficients have the sign of \(s\) and amount to 56% and 88% of 0.118. They are not independent, since \(d/2\) contains the first as one of its terms, and the orbital contribution they are meant to explain is larger than \(s\), because the growth of \(w\) works against it. The identification is a conjecture; the contributions to \(s\) were not separated.

The Kohn-Sham population is not the natural occupation. At \(Z=30\), \(f^*=0.024\) while \(2w=0.109\). The potential deforms as far as the gap allows, the s orbitals take over part of the 2p density, and only the remainder is carried by \(f^*\). Just above \(Z_c\), \(\Delta(f)\approx\Delta(0)+\kappa(0)f\) gives \(f^*\approx-\Delta(0)/\kappa(0)\), so the fraction starts continuously from zero. At every tabulated charge \(f^*<2w\), and the two occupations approach each other as \(\lambda\to0\), where no gap is left to spend; at \(Z=1000\) they are 0.099 and 0.102.

The statements for \(Z=\infty\) are exact for the nonrelativistic Hamiltonian, given the non-vanishing assumption in the uniqueness proof; the sign of \(\Delta(0)\) also rests on the assumed existence of \(v_f\) for \(0\le f\le2w\), and the values of \(\kappa\), \(\Delta(0)\) and \(T(0)\) are grid results. That \(\Delta(0)\) stays negative at large finite \(Z\) would follow from continuity of the inversion in \(\lambda\), which has been computed here and not proved. The value of \(Z_c\) belongs to the two-configuration model. Double excitations out of the active space change the effective \(2\times2\) matrix at relative order \(\lambda\), hence \(w\) at order \(\lambda\), hence \(s\), and the model omits them. Relativity matters in real ions of this charge: the hydrogenic splitting of \(2p_{3/2}\) from \(2s_{1/2}\) is of order \((Z\alpha)^2/32\) in scaled units, roughly \(10^{-3}\) near \(Z_c\) and so comparable to the gaps in the table, and it lifts the degeneracy of 2s with the whole 2p shell on which the limit rests; in the one-electron Dirac equation for a point nucleus only \(2p_{1/2}\) stays level with \(2s_{1/2}\).

The numerical check asserts the Slater integrals against quadrature, \(E_1\) and \(D\) against the 16-state diagonalization, the two distance results, the spinor density matrix, the relations \(T'=\Delta\), \(\Delta'=\kappa\) and \(\Delta(0)=-\int\kappa\,df\), the recovery of \(-1/x\) and \(2w\), the Be and \(Z=1000\) comparisons, and the stability of the \(Z=20\) gap on a finer grid.

## Values computed for the example and the checks

```
Z = infinity; Slater integrals and first-order energies in Z hartree
  F0(1s,1s) = 5/8 = 0.625000
  F0(1s,2s) = 17/81 = 0.209877
  G0(1s,2s) = 16/729 = 0.021948
  F0(2s,2s) = 77/512 = 0.150391
  F0(1s,2p) = 59/243 = 0.242798
  G1(1s,2p) = 112/2187 = 0.051212
  F0(2p,2p) = 93/512 = 0.181641
  F2(2p,2p) = 45/512 = 0.087891
  G1(2s,2p) = 45/512 = 0.087891
H_ss = 1.571001  H_pp = 1.778849  H_sp = 0.050744  d = 0.207848
E1 = 1.559274  w = 0.050699  2w = 0.101399  A = 1.898601  B = 0.033800
16-state manifold: lowest 1.559274, next 1.624144 (Z hartree)
ten normalized orbital products: smallest singular value 0.3821
min |Re gamma - D|, spectrum (2,0,0,0): 0.06760   2B = 0.06760
min |Re gamma - D|, spectrum (1,1,0,0): 1.11504   bound A-1 = 0.89860
Inversion of the Z = infinity density (Z^2 hartree)
  gap(0) = -0.004787  -int kappa df = -0.004789  -2w kappa(2w) = -0.003647
  kappa at f = 0, w, 2w: 0.06262 0.04620 0.03597
  f = w: dT/df = -0.002065  gap = -0.002064
  f* = 0.10140  max|v + 1/x - const| (x<20) = 2.4e-09
  T(0) = 1.2502204  T(f*) = 1.2500000  difference = 2.203e-04
Two-configuration MCSCF densities; gap(0) = e2p - e2s with filling 1s2 2s2
    Z   E/hartree     2w   gap(0)/Z^2Ha  gap(0)/Ha  gap(0)/eV    f*
    4      -14.6168 0.1949   0.008320      0.1331       3.62 0.0000
    6      -36.4810 0.1535   0.007918      0.2850       7.76 0.0000
   10     -110.2339 0.1289   0.004591      0.4591      12.49 0.0000
   20     -469.6352 0.1139   0.000530      0.2121       5.77 0.0000
   30    -1079.0408 0.1095  -0.001105     -0.9945     -27.06 0.0243
   50    -3047.8540 0.1061  -0.002513     -6.2813    -170.92 0.0544
  100   -12344.8893 0.1037  -0.003626    -36.2552    -986.55 0.0777
 1000 -1248441.5405 0.1016  -0.004669  -4669.0268 -127050.69 0.0990
Z = 20 gap(0) on a finer, larger grid: 0.000530 Z^2 hartree
crossover gap(0) = 0: lambda_c = 0.04444, Z_c = 22.5
Be: grid E = -14.61685 hartree, Gaussian CASSCF E = -14.61684 hartree
Be: 2p natural occupation grid 0.1949, Gaussian CASSCF 0.1949
1 hartree = 27.2114 eV
```
